**Centre field of an in-plane polarized strip**

The program tests $E_x(0)=-2P_{2D}/(\pi\varepsilon_0L)$ for a long strip of width $L$ in vacuum with fixed polarization $P_{2D}$ perpendicular to its edges; $\varepsilon_0$ is the vacuum permittivity. It sums the fields of point dipoles over the sheet, without using edge charges, and asserts agreement with the edge-charge formula at the centre and at three other positions. It also asserts the finite-length factor, the finite-thickness formula and the rigid-strip voltage against numerical integrals. For $P_{2D}=200$ pC/m and $L=100$ nm the centre field is $-1.438$ MV/cm. A linear response with a sheet susceptibility of 10 nm changes it to $-1.537$ MV/cm and leaves an edge-to-edge voltage of about 32 V. This far exceeds the model gap of 1 eV divided by the elementary charge, so the uncompensated strip is not a stable state of the model. The tunnelling exponent and the thermal carrier density are likewise asserted against numerical integrals.

## Verification by program

```python
# Result under test: a strip |x| < L/2, infinite along y, in vacuum, with fixed
# uniform in-plane polarization P (C/m) along +x, has the centre field
#     E_x(0) = -2 P / (pi eps0 L).
# L width, t thickness, W finite length, X sheet susceptibility (a length),
# Eg gap, m band mass, a lattice period, T temperature. SI units inside.
import numpy as np
from scipy.integrate import quad
from scipy import constants as sc

eps0, e, hbar, kB = sc.epsilon_0, sc.e, sc.hbar, sc.k
pi = np.pi
MVcm = 1e8   # V/m in one MV/cm
nm = 1e-9

P, L, t, W = 200e-12, 100*nm, 0.6*nm, 1000*nm
X_values = (10*nm, 30*nm)
Eg, m, a, T = 1.0*e, 0.15*sc.m_e, 0.45*nm, 300.0
d = 1.0*nm   # distance from each edge at which the rigid voltage is taken


def centre_field(width):
    return -2*P/(pi*eps0*width)


def strip_field(x):
    return -P*L/(2*pi*eps0*(L**2/4 - x**2))


# --- Point dipoles summed over the sheet, with no use of edge charges ---
def dipole_sheet(x0, z):
    """E_x at (x0, z), lengths in L, field in P/(eps0 L)."""
    gx, wx = np.polynomial.legendre.leggauss(600)
    gu, wu = np.polynomial.legendre.leggauss(40)
    sep = (x0 - gx/2)[:, None]
    c = np.cos(gu*pi/2)[None, :]
    r0sq = sep**2 + z**2
    # y = r0 tan(u) maps the infinite strip length to a finite interval
    f = (3*sep**2*c**3/r0sq**2 - c/r0sq)/(4*pi)
    return float((wx/2) @ f @ (wu*pi/2))


unit = P/(eps0*L)
dipole_results = []
for x0 in (0.0, 0.15, 0.25, -0.25):
    near, far = dipole_sheet(x0, 0.02), dipole_sheet(x0, 0.04)
    limit = (4*near - far)/3   # removes the error quadratic in height
    dipole_results.append(limit*unit)
    # remaining error is of fourth order in height / distance to an edge
    assert abs(limit*unit/strip_field(x0*L) - 1) < 3e-4
E0 = centre_field(L)
assert abs(dipole_results[0]/E0 - 1) < 2e-5
assert all(abs(v) > abs(dipole_results[0]) for v in dipole_results[1:])

# --- Finite length: Coulomb's law integrated along both edge lines ---
w = W/L
coulomb = quad(lambda y: 2*0.5/(4*pi*(0.25 + y*y)**1.5),
               -w/2, w/2, points=[0], epsabs=1e-11)[0]
length_factor = W/np.hypot(W, L)
assert abs(-coulomb*unit/(E0*length_factor) - 1) < 1e-8

# --- Finite thickness: charged faces integrated over their height ---
def thick_field(thickness):
    return -2*P*np.arctan(thickness/L)/(pi*eps0*thickness)


for thick in (t, L, 20*L):
    s = thick/L
    face = quad(lambda z: 2*0.5/(2*pi*(0.25 + z*z))/s, -s/2, s/2,
                points=[0], epsabs=1e-12)[0]
    assert abs(-face*unit/thick_field(thick) - 1) < 1e-8
slab_field = -P/(eps0*t)
assert abs(thick_field(1000*L)*eps0*1000*L/P + 1) < 1e-3

# --- Voltage across the rigid strip, from the potentials of line charges ---
V_rigid = P/(pi*eps0)*np.log((L - d)/d)
V_quad = quad(lambda s: -strip_field(s*L)*L, -0.5 + d/L, 0.5 - d/L,
              limit=200)[0]
assert abs(V_quad/V_rigid - 1) < 1e-7


# --- Linear response: cells with line charges at their boundaries ---
def field_matrix(n):
    edges = np.linspace(-L/2, L/2, n + 1)
    mid = (edges[1:] + edges[:-1])/2
    inv = 1/(mid[:, None] - edges[None, :])
    return mid, (inv[:, 1:] - inv[:, :-1])/(2*pi*eps0)


def respond(X, n):
    mid, M = field_matrix(n)
    pol = np.linalg.solve(np.eye(n) - eps0*X*M, np.full(n, P))
    field = M @ pol
    return pol[n//2], field[n//2], -field.sum()*L/n


mid, M = field_matrix(801)
ellipse = P*np.sqrt(1 - (2*mid/L)**2)
assert abs((M @ ellipse)[400]/(-P/(eps0*L)) - 1) < 1e-3
responses = []
for X in X_values:
    coarse, fine = respond(X, 601), respond(X, 1201)
    # the square-root fall of P at the edges limits the mesh convergence
    assert np.allclose(coarse, fine, rtol=5e-3, atol=0)
    responses.append(fine)
# a nearly rigid layer must return to the fixed-polarization result
assert abs(respond(1e-4*nm, 801)[1]/E0 - 1) < 1e-3

P_mid, E_resp, V_resp = responses[0]
fraction = (Eg/e)/V_resp
assert V_resp > Eg/e and V_rigid > Eg/e

# --- Interband tunnelling at the centre field of the responding strip ---
F = abs(E_resp)
S = pi*np.sqrt(m)*Eg**1.5/(2*np.sqrt(2)*hbar*e*F)
v = np.sqrt(Eg/(2*m))
half = Eg/(2*e*F)   # half the tunnelling distance
# position = half*sin(q) removes the square-root end points
S_quad = 2*quad(lambda q: np.sqrt((Eg/2)**2 - (e*F*half*np.sin(q))**2)
                / (hbar*v)*half*np.cos(q), -pi/2, pi/2)[0]
assert abs(S_quad/S - 1) < 1e-7
attempt = e*F*a/sc.h
rate = attempt*np.exp(-S)

# --- Thermal carriers and the density needed at one edge ---
eta = Eg/(2*kB*T)
dos_kT = m*kB*T/(pi*hbar**2)
n_i = dos_kT*np.exp(-eta)
n_quad = dos_kT*quad(lambda u: 1/(np.exp(u + eta) + 1), 0, 40,
                     epsabs=0, epsrel=1e-9)[0]
assert abs(n_quad/n_i - 1) < 1e-6
n_need = P/(e*L)

print(f"Polarization P2D: {P*1e12:.0f} pC/m")
print(f"Width L: {L/nm:.0f} nm; thickness t: {t/nm:.1f} nm")
print(f"Finite length W: {W/nm:.0f} nm")
print(f"Edge charge: {P/e*nm:.3f} elementary charges per nm")
print(f"Field of one edge line at centre: {abs(E0)/2/MVcm:.4f} MV/cm")
print(f"Centre field E_x(0): {E0/MVcm:.4f} MV/cm = {E0*nm:.5f} V/nm")
print(f"Centre field from dipole sum: {dipole_results[0]/MVcm:.4f} MV/cm")
print(f"Field at x = L/4, formula: {strip_field(L/4)/MVcm:.4f} MV/cm")
print(f"Field at x = L/4, dipole sum: {dipole_results[2]/MVcm:.4f} MV/cm")
for width in (30*nm, 300*nm, 1000*nm):
    print(f"Centre field for L = {width/nm:.0f} nm: "
          f"{centre_field(width)/MVcm:.4f} MV/cm")
print(f"Slab field -P2D/(eps0 t): {slab_field/MVcm:.1f} MV/cm")
print(f"Relative change by thickness: {thick_field(t)/E0 - 1:.2e}")
print(f"Factor for finite length W: {length_factor:.5f}")
print(f"Voltage scale P2D/(pi eps0): {P/(pi*eps0):.3f} V")
print(f"Rigid voltage, {d/nm:.0f} nm inside edges: {V_rigid:.2f} V")
for X, (pm, em, vm) in zip(X_values, responses):
    print(f"Response X = {X/nm:.0f} nm: centre P {pm*1e12:.1f} pC/m")
    print(f"  centre field {em/MVcm:.3f} MV/cm, ratio to rigid {em/E0:.3f}")
    print(f"  edge-to-edge voltage {vm:.1f} V")
print(f"Gap: {Eg/e:.1f} eV; mass: {m/sc.m_e:.2f} electron masses")
print(f"Lattice period: {a/nm:.2f} nm; temperature: {T:.0f} K")
print("The next five lines use the response X = 10 nm")
print(f"Uncompensated fraction with drop = gap: {fraction:.3f}")
print(f"Centre field at that fraction: {fraction*E_resp/MVcm:.3f} MV/cm")
print(f"Tunnelling distance at centre: {2*half/nm:.2f} nm")
print(f"WKB exponent: {S:.2f}; probability: {np.exp(-S):.1e}")
print(f"Attempt rate: {attempt:.2e} 1/s; tunnelling rate: {rate:.1e} 1/s")
print(f"Intrinsic carrier density: {n_i*1e-4:.1e} 1/cm2")
print(f"Density to neutralise one edge: {n_need*1e-4:.2e} 1/cm2")
print("done: every assertion held")
```

Output:

```
Polarization P2D: 200 pC/m
Width L: 100 nm; thickness t: 0.6 nm
Finite length W: 1000 nm
Edge charge: 1.248 elementary charges per nm
Field of one edge line at centre: 0.7190 MV/cm
Centre field E_x(0): -1.4380 MV/cm = -0.14380 V/nm
Centre field from dipole sum: -1.4380 MV/cm
Field at x = L/4, formula: -1.9173 MV/cm
Field at x = L/4, dipole sum: -1.9171 MV/cm
Centre field for L = 30 nm: -4.7934 MV/cm
Centre field for L = 300 nm: -0.4793 MV/cm
Centre field for L = 1000 nm: -0.1438 MV/cm
Slab field -P2D/(eps0 t): -376.5 MV/cm
Relative change by thickness: -1.20e-05
Factor for finite length W: 0.99504
Voltage scale P2D/(pi eps0): 7.190 V
Rigid voltage, 1 nm inside edges: 33.04 V
Response X = 10 nm: centre P 186.4 pC/m
  centre field -1.537 MV/cm, ratio to rigid 1.069
  edge-to-edge voltage 31.8 V
Response X = 30 nm: centre P 160.4 pC/m
  centre field -1.490 MV/cm, ratio to rigid 1.036
  edge-to-edge voltage 22.9 V
Gap: 1.0 eV; mass: 0.15 electron masses
Lattice period: 0.45 nm; temperature: 300 K
The next five lines use the response X = 10 nm
Uncompensated fraction with drop = gap: 0.031
Centre field at that fraction: -0.048 MV/cm
Tunnelling distance at centre: 6.51 nm
WKB exponent: 10.14; probability: 3.9e-05
Attempt rate: 1.67e+13 1/s; tunnelling rate: 6.6e+08 1/s
Intrinsic carrier density: 6.5e+03 1/cm2
Density to neutralise one edge: 1.25e+12 1/cm2
done: every assertion held
```
